# Permittivity of a Water-Filled Slit Across and Along Its Walls: test program

```python
# Result under test: a water slit of width L with interfacial water (total
# thickness t, permittivity ki) and a bulk core (L - t, kb) has
#   k_across = L / (t/ki + (L-t)/kb)      field normal to the walls
#   k_along  = (t*ki + (L-t)*kb) / L      field parallel to the walls
# All k are relative permittivities; lengths are in nm, voltages in V.
# The checks solve div(k grad phi) = 0 on a grid, without the layer formulas.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def k_across(L, t, ki, kb):
    return L / (t / ki + (L - t) / kb)


def k_along(L, t, ki, kb):
    return (t * ki + (L - t) * kb) / L


def solve_cell(kmap):
    """Square cells; phi = 1 before the first row, 0 after the last row,
    no flux through the sides. Returns mean permittivity and phi."""
    nx, ny = kmap.shape
    idx = np.arange(nx * ny).reshape(nx, ny)
    gx = 2 * kmap[1:] * kmap[:-1] / (kmap[1:] + kmap[:-1])
    gy = 2 * kmap[:, 1:] * kmap[:, :-1] / (kmap[:, 1:] + kmap[:, :-1])
    a = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    b = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    ends = np.zeros((nx, ny))
    ends[0] += 2 * kmap[0]
    ends[-1] += 2 * kmap[-1]
    every = idx.ravel()
    rows = np.concatenate([a, b, a, b, every])
    cols = np.concatenate([a, b, b, a, every])
    vals = np.concatenate([g, g, -g, -g, ends.ravel()])
    matrix = coo_matrix((vals, (rows, cols)), shape=(nx * ny, nx * ny)).tocsc()
    source = np.zeros((nx, ny))
    source[0] = 2 * kmap[0]
    phi = spsolve(matrix, source.ravel()).reshape(nx, ny)
    flux_in = np.sum(2 * kmap[0] * (1 - phi[0]))
    flux_out = np.sum(2 * kmap[-1] * phi[-1])
    assert abs(flux_in / flux_out - 1) < 1e-7
    return flux_in * nx / ny, phi


# Model parameters
L, t, ki, kb = 5.0, 1.5, 2.0, 80.0
gap, height, k_film, volt = 20.0, 40.0, 3.0, 0.7
across = k_across(L, t, ki, kb)
along = k_along(L, t, ki, kb)
assert abs(across - 6.3) < 0.05 and abs(along - 57) < 0.5

# Slit averages from the field solution
h = 0.125
n_wall, n_core = round(t / 2 / h), round((L - t) / h)
profile = np.array([ki] * n_wall + [kb] * n_core + [ki] * n_wall)
square = np.repeat(profile[:, None], len(profile), axis=1)
grid_across, _ = solve_cell(square)
grid_along, _ = solve_cell(square.T.copy())
assert abs(grid_across / across - 1) < 1e-6
assert abs(grid_along / along - 1) < 1e-6

# Slit against a sidewall: film and slit in series
series_sum = (gap - L) / k_film + L / across
k_side = gap / series_sum
d_field = volt / series_sum            # D/eps0 in V/nm
e_film, e_inter, e_core = d_field / k_film, d_field / ki, d_field / kb
v_slit = d_field * L / across
n_film = round((gap - L) / h)
stack = np.concatenate([np.full(n_film, k_film), profile])
k_num, phi = solve_cell(np.repeat(stack[:, None], 8, axis=1))
assert abs(k_num / k_side - 1) < 1e-6
field_num = -np.diff(phi[:, 0]) * volt / h
assert abs(field_num[n_film // 2] / e_film - 1) < 1e-5
assert abs(field_num[n_film + 1] / e_inter - 1) < 1e-5
assert abs(field_num[n_film + n_wall + n_core // 2] / e_core - 1) < 1e-5
k_empty_side = gap / ((gap - L) / k_film + L)
k_bulk_side = gap / ((gap - L) / k_film + L / kb)

# Horizontal slit from line to line: film and slit in parallel
k_bridge = ((height - L) * k_film + L * along) / height
k_empty_bridge = ((height - L) * k_film + L) / height


def bridge_map(step, capped):
    """Upper half of the gap; the slit midplane is a mirror plane."""
    nx, ny = round(gap / step), round(height / 2 / step)
    core, slit = round((L - t) / 2 / step), round(L / 2 / step)
    cap = round(t / 2 / step)
    kmap = np.full((nx, ny), k_film)
    kmap[:, :slit] = ki
    kmap[:, :core] = kb
    if capped:
        kmap[:cap, :core] = ki
        kmap[-cap:, :core] = ki
    return kmap


k_open_num, _ = solve_cell(bridge_map(h, False))
assert abs(k_open_num / k_bridge - 1) < 1e-6
k_capped, _ = solve_cell(bridge_map(h, True))
k_capped_coarse, _ = solve_cell(bridge_map(2 * h, True))
# corner singularities make convergence slow, hence 3 percent
assert abs(k_capped_coarse / k_capped - 1) < 0.03
k_core_capped = gap / (t / ki + (gap - t) / kb)
lower = ((height - L) * k_film + t * ki + (L - t) * k_core_capped) / height
k_end_slab = ((height - L) * k_film + L * ki) / height
upper = gap / (t / k_end_slab + (gap - t) / k_bridge)
assert lower < k_capped < upper


def cap_per_length(k):
    """Capacitance per line length in aF/um."""
    return const.epsilon_0 * k * height / gap * 1e12


# Neglected effects; rough material inputs
k_hot = 55.0                 # bulk water near 100 C
k_fast, f_relax = 5.0, 19.0  # k far above relaxation; frequency in GHz
f_use = 5.0                  # GHz
sigma = 0.01                 # S/m, water with some ions
group = 10                   # molecules turning together, assumed
temp = 300.0                 # K
gibbs = 237e3                # J/mol to split liquid water
# Real part of the core k only; with the loss kept, k across stays near 6.30
k_ghz = k_fast + (kb - k_fast) / (1 + (f_use / f_relax) ** 2)
f_cond = sigma / (2 * np.pi * const.epsilon_0 * kb)
low_f_limit = ki * L / t
k_core_low_f = kb - 1j * sigma / (2 * np.pi * f_cond * 1e-4 * const.epsilon_0)
assert abs(k_across(L, t, ki, k_core_low_f) / low_f_limit - 1) < 1e-3
v_split = gibbs / (2 * const.N_A * const.e)

# Saturation: groups whose moment reproduces kb in weak fields
density = 997 / 0.018015 * const.N_A
moment = np.sqrt((kb - 1) * 3 * const.epsilon_0 * const.k * temp
                 * group / density)
e_bridge = volt / gap
x = moment * e_bridge * 1e9 / (const.k * temp)
top = quad(lambda c: c * np.exp(x * c), -1, 1)[0]
bottom = quad(lambda c: np.exp(x * c), -1, 1)[0]
mean_cos = top / bottom
assert abs(mean_cos - (1 / np.tanh(x) - 1 / x)) < 1e-9
saturation = 1 - 3 * mean_cos / x
assert abs(saturation / (x * x / 15) - 1) < 0.05

print(f"slit width {L:.1f} nm, interfacial total {t:.1f} nm, core {L-t:.1f} nm")
print(f"k interfacial {ki:.0f}, k bulk {kb:.0f}")
print(f"t/ki = {t/ki:.5f} nm, (L-t)/kb = {(L-t)/kb:.5f} nm")
print(f"sum of d/k = {L/across:.5f} nm")
print(f"sum of d*k = {t*ki:.1f} + {(L-t)*kb:.1f} = {L*along:.1f} nm")
print(f"k across: formula {across:.3f}, grid {grid_across:.3f}")
print(f"k along: formula {along:.2f}, grid {grid_along:.2f}")
print(f"voltage share of interfacial water, across {100*t/ki*across/L:.1f} %")
print(f"displacement share of core, along {100*(L-t)*kb/(L*along):.1f} %")
print(f"line gap {gap:.0f} nm, line height {height:.0f} nm")
print(f"film k {k_film:.1f}, voltage {volt:.1f} V")
print(f"sidewall slit: series sum {series_sum:.5f} nm")
print(f"sidewall slit: gap k with water {k_side:.3f}")
print(f"sidewall slit: gap k empty {k_empty_side:.3f}")
print(f"sidewall slit: gap k if all water were bulk {k_bulk_side:.3f}")
print(f"sidewall slit: change from intact film {100*(k_side/k_film-1):.1f} %")
print(f"field in film {10*e_film:.3f} MV/cm")
print(f"field in interfacial water {10*e_inter:.3f} MV/cm")
print(f"field in core {10*e_core:.4f} MV/cm")
print(f"voltage across sidewall slit {v_slit:.4f} V")
print(f"bridging slit, no end layers: gap k {k_bridge:.2f}")
print(f"bridging slit, empty: gap k {k_empty_bridge:.2f}")
print(f"bridging slit, end layers: gap k {k_capped:.2f} (grid {h} nm)")
print(f"same on grid {2*h} nm: {k_capped_coarse:.2f}")
print(f"bounds with end layers: {lower:.2f} to {upper:.2f}")
print(f"core k from line to line with end layers {k_core_capped:.2f}")
print(f"C per length, intact film {cap_per_length(k_film):.1f} aF/um")
print(f"C per length, sidewall slit {cap_per_length(k_side):.1f} aF/um")
print(f"C per length, bridge without ends {cap_per_length(k_bridge):.1f} aF/um")
print(f"C per length, bridge with ends {cap_per_length(k_capped):.0f} aF/um")
print(f"k along if interfacial in-plane k is bulk {k_along(L,t,kb,kb):.1f}")
for t_alt in (1.2, 1.8):
    print(f"t = {t_alt} nm: across {k_across(L,t_alt,ki,kb):.2f},"
          f" along {k_along(L,t_alt,ki,kb):.1f}")
print(f"hot water, rough k {k_hot:.0f}: across {k_across(L,t,ki,k_hot):.2f},"
      f" along {k_along(L,t,ki,k_hot):.1f}")
print(f"rough relaxation {f_relax:.0f} GHz, k far above it {k_fast:.0f}")
print(f"at {f_use:.0f} GHz, loss left out: core k {k_ghz:.1f},"
      f" across {k_across(L,t,ki,k_ghz):.2f}, along {k_along(L,t,ki,k_ghz):.1f}")
print(f"rough conductivity {sigma} S/m: corner {f_cond/1e6:.2f} MHz")
print(f"k across far below that corner, if ions were unlimited {low_f_limit:.2f}")
print(f"field along bridging slit, no end layers {10*e_bridge:.2f} MV/cm")
print(f"saturation: assumed group {group} molecules, {temp:.0f} K, x = {x:.2f}")
print(f"saturation: fall of core P/E (not dP/dE) along the slit {100*saturation:.1f} %")
print(f"rough Gibbs energy {gibbs/1e3:.0f} kJ/mol: splitting {v_split:.2f} V")
print("tests ok")
```

Running it gives:

```
slit width 5.0 nm, interfacial total 1.5 nm, core 3.5 nm
k interfacial 2, k bulk 80
t/ki = 0.75000 nm, (L-t)/kb = 0.04375 nm
sum of d/k = 0.79375 nm
sum of d*k = 3.0 + 280.0 = 283.0 nm
k across: formula 6.299, grid 6.299
k along: formula 56.60, grid 56.60
voltage share of interfacial water, across 94.5 %
displacement share of core, along 98.9 %
line gap 20 nm, line height 40 nm
film k 3.0, voltage 0.7 V
sidewall slit: series sum 5.79375 nm
sidewall slit: gap k with water 3.452
sidewall slit: gap k empty 2.000
sidewall slit: gap k if all water were bulk 3.951
sidewall slit: change from intact film 15.1 %
field in film 0.403 MV/cm
field in interfacial water 0.604 MV/cm
field in core 0.0151 MV/cm
voltage across sidewall slit 0.0959 V
bridging slit, no end layers: gap k 9.70
bridging slit, empty: gap k 2.75
bridging slit, end layers: gap k 5.23 (grid 0.125 nm)
same on grid 0.25 nm: 5.22
bounds with end layers: 4.48 to 8.23
core k from line to line with end layers 20.38
C per length, intact film 53.1 aF/um
C per length, sidewall slit 61.1 aF/um
C per length, bridge without ends 171.8 aF/um
C per length, bridge with ends 93 aF/um
k along if interfacial in-plane k is bulk 80.0
t = 1.2 nm: across 7.72, along 61.3
t = 1.8 nm: across 5.32, along 51.9
hot water, rough k 55: across 6.15, along 39.1
rough relaxation 19 GHz, k far above it 5
at 5 GHz, loss left out: core k 75.1, across 6.28, along 53.2
rough conductivity 0.01 S/m: corner 2.25 MHz
k across far below that corner, if ions were unlimited 6.67
field along bridging slit, no end layers 0.35 MV/cm
saturation: assumed group 10 molecules, 300 K, x = 0.43
saturation: fall of core P/E (not dP/dE) along the slit 1.2 %
rough Gibbs energy 237 kJ/mol: splitting 1.23 V
tests ok
```
